# Mini-Brillouin-zone averaging of the screened interaction for two-dimensional excitons: verification in Python

```python
# 2D Wannier exciton with Keldysh attraction w(q) = 2 pi/(q (1 + r0 q)), Hartree units,
# on a square k mesh of spacing h = 2 pi/(N a):  H = k^2/(2 mu) - h^2 wt(k-k')/(2 pi)^2.
# Schemes for wt: drop (q=0 omitted), bare (q=0 cell mean of 2 pi/q),
# avg (q=0 cell mean of w), all (cell mean of w in every cell).
# Under test, with Z(s)=4 zeta(s) beta(s), C=4 ln(1+sqrt2), c1=(sqrt2+ln(1+sqrt2))/6,
# dE = error of the binding energy, r2=<r^2>, F = form factor of |psi|^2:
#  dE       = [sum h^2 wt F - int w F]/(2 pi)^2  (first order)
#  dE(drop) = [Z(1/2) h + r0 h^2 + (r0^2 - r2/4) Z(-1/2) h^3]/(2 pi) + O(h^5)
#  dE(avg)  = [(Z(1/2)+C) h + (r0^2 (Z(-1/2)+c1) - r2 Z(-1/2)/4) h^3 - r0^3 h^4/6]/(2 pi)
#  dE(all)  = -h^2 <r^2 V>/24 + O(h^3)
import numpy as np
import mpmath as mp
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants
from scipy.special import struve, y0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.fft import rfft2, irfft2, next_fast_len

MU, R0, ALAT, KCUT, TARGET = 0.25, 60.0, 6.0, 1.2, 2e-4
EV = physical_constants['Hartree energy in eV'][0]
TP = 2*np.pi
w = lambda q: TP/(q*(1 + R0*q))
Vr = lambda r: np.pi/(2*R0)*(struve(0, r/R0) - y0(r/R0))
spacing = lambda N: TP/(N*ALAT)
Z = lambda s: float(4*mp.zeta(s)*mp.mpf(4)**(-s)*(mp.zeta(s, 0.25) - mp.zeta(s, 0.75)))
Zp, Zm, Zm3 = Z(0.5), Z(-0.5), Z(-1.5)
C = 4*np.arcsinh(1.0)
c1 = (np.sqrt(2) + np.arcsinh(1.0))/6

for r in (1.0, 20.0, 200.0):
    lap = quad(lambda t: np.exp(-t)/np.hypot(r, R0*t), 0, 60, points=[r/R0, 1, 10],
               epsabs=1e-13, limit=200)[0]
    assert abs(lap/Vr(r) - 1) < 1e-8

def cell0(h):  # integral of w over the central cell, polar formula
    x, g = leggauss(40)
    th = np.pi/8*(x + 1)
    return TP*8/R0*np.pi/8*np.sum(g*np.log1p(R0*h/(2*np.cos(th))))

def dyadic(f, h):  # same cell, Cartesian Gauss rules on nested square rings
    x, g = leggauss(14)
    tot, s = 0.0, h
    for _ in range(50):
        b = s/4
        for i in range(4):
            for j in range(4):
                if i in (1, 2) and j in (1, 2):
                    continue
                q = np.hypot(((i - 1.5) + x[:, None]/2)*b, ((j - 1.5) + x[None, :]/2)*b)
                tot += np.sum(np.outer(g, g)*f(q))*(b/2)**2
        s /= 2
    return tot

assert abs(dyadic(lambda q: 1/q, 1.0) - C) < 1e-9
assert abs(dyadic(lambda q: q, 1.0) - c1) < 1e-9
for h in (0.002, 0.04, 0.3):
    assert abs(dyadic(w, h)/cell0(h) - 1) < 1e-9

def cell_mean(idx, h, order):
    x, g = leggauss(order)
    acc = np.zeros((len(idx), len(idx)))
    for xa, ga in zip(x, g):
        for xb, gb in zip(x, g):
            acc += ga*gb/4*w(h*np.hypot(idx[:, None] + xa/2, idx[None, :] + xb/2))
    return acc

def kernel(h, n, scheme):  # h^2 wt/(2 pi)^2 for indices 0..n in both directions
    i = np.arange(n + 1.0)
    if scheme == 'all':
        k = cell_mean(i, h, 4)
        k[:5, :5] = cell_mean(i[:5], h, 16)
    else:
        q = h*np.hypot(i[:, None], i[None, :])
        q[0, 0] = 1.0
        k = w(q)
    k = k*h*h
    k[0, 0] = 0.0 if scheme == 'drop' else TP*C*h if scheme == 'bare' else cell0(h)
    return k/TP**2

def binding(N, scheme, K=KCUT, dense=False):
    h = spacing(N)
    M = int(np.ceil(K/h)); n = 2*M + 1
    ker = kernel(h, 2*M, scheme)
    m = np.arange(-M, M + 1)
    k2 = (h*h*(m[:, None]**2 + m[None, :]**2)).ravel()
    T = k2/(2*MU)
    if dense:
        a, b = np.repeat(m, n), np.tile(m, n)
        H = np.diag(T) - ker[abs(a[:, None] - a[None, :]), abs(b[:, None] - b[None, :])]
        return -np.linalg.eigvalsh(H)[0]
    P = next_fast_len(4*M + 1, real=True)
    d = np.minimum(np.arange(P), P - np.arange(P))
    ok = (d <= 2*M)*1.0
    d = np.minimum(d, 2*M)
    kf = rfft2(ker[np.ix_(d, d)]*np.outer(ok, ok))
    Hx = lambda x: T*x - irfft2(rfft2(x.reshape(n, n), s=(P, P))*kf, s=(P, P))[:n, :n].ravel()
    B, HB = np.zeros((60, n*n)), np.zeros((60, n*n))
    t = 1/(1 + 225*k2)**2
    for it in range(60):
        B[it] = t/np.linalg.norm(t)
        HB[it] = Hx(B[it])
        G = B[:it + 1] @ HB[:it + 1].T
        e, c = np.linalg.eigh((G + G.T)/2)
        res = c[:, 0] @ HB[:it + 1] - e[0]*(c[:, 0] @ B[:it + 1])
        if np.linalg.norm(res) < 1e-8:
            return -e[0]
        t = res/(T + 0.03)
        for _ in range(2):
            t = t - (B[:it + 1] @ t) @ B[:it + 1]
    raise RuntimeError('Davidson not converged')

def first_order(h, scheme, F, Q, integral):
    n = int(Q/h)
    i = np.arange(n + 1.0)
    q = h*np.hypot(i[:, None], i[None, :])
    mult = np.where(i > 0, 2.0, 1.0)
    return np.sum(kernel(h, n, scheme)*F(np.minimum(q, Q))*(q <= Q)*np.outer(mult, mult)) - integral

ser_drop = lambda h, s: (Zp*h + R0*h*h + (R0**2 - s/4)*Zm*h**3)/TP
ser_avg = lambda h, s: ((Zp + C)*h + (R0**2*(Zm + c1) - s*Zm/4)*h**3 - R0**3*h**4/6)/TP

# series against explicit lattice sums for a Gaussian density with <r^2> = S
S = 400.0
FG = lambda q: np.exp(-S*q*q/4)
IG = quad(lambda q: FG(q)/(1 + R0*q), 0, 0.6, points=[0.02, 0.1, 0.3], epsabs=1e-14, epsrel=1e-13)[0]
h = 0.002
gd, ga = first_order(h, 'drop', FG, 0.6, IG), first_order(h, 'avg', FG, 0.6, IG)
h5 = (R0**4 - R0**2*S/4 + S*S/32)*Zm3*h**5/TP
assert abs((gd - ser_drop(h, S))/h5 - 1) < 0.05
assert abs(ga - ser_avg(h, S)) < 1.5e-8          # omitted h^5 term is below 1e-8
r2V_G = quad(lambda r: 2*r**3*Vr(r)*np.exp(-r*r/S)/S, 0, 150, points=[10, 30, 60])[0]
e1 = first_order(0.001, 'all', FG, 0.6, IG)/0.001**2
e2 = first_order(0.002, 'all', FG, 0.6, IG)/0.002**2
assert abs((2*e1 - e2)/(-r2V_G/24) - 1) < 0.02   # Richardson removes the h^3 term

# continuum reference: Gaussian basis (momentum-space elements) and radial shooting
al = 5e-5*1.6**np.arange(28)
p = al[:, None] + al[None, :]
nn = np.sqrt(np.outer(2*al/np.pi, 2*al/np.pi))
u = np.exp(np.arange(-40, 2.3, 0.05))
base = 0.05*u*np.exp(-u*u)*2*np.sqrt(p)[..., None]/(1 + 2*R0*np.sqrt(p)[..., None]*u)
Vm = nn*np.pi/p*base.sum(-1)
ev, cv = eigh(nn*4*np.outer(al, al)*np.pi/p**2/(2*MU) - Vm, nn*np.pi/p)
Eref = -ev[0]
cc = np.outer(cv[:, 0], cv[:, 0])
r2 = np.sum(cc*nn*np.pi/p**2)
r2V = np.sum(cc*nn*np.pi/p**2*(base*(1 - u*u)).sum(-1))

def shoot(Eb):
    f = lambda x, y: [y[1], 2*MU*np.exp(2*x)*(Eb - Vr(np.exp(x)))*y[0]]
    return solve_ivp(f, [np.log(1e-4), np.log(250.0)], [1.0, 0.0], method='DOP853',
                     rtol=1e-11, atol=1e-13).y[0, -1]
Eshoot = brentq(shoot, 0.97*Eref, 1.03*Eref, xtol=1e-12)
assert abs(Eshoot - Eref) < 2e-8

Q = 0.8
wts, pf = (cc*nn*np.pi/p).ravel(), p.ravel()
qs = np.linspace(0, Q, 3001)
F = CubicSpline(qs, np.exp(-qs[:, None]**2/(4*pf)) @ wts, bc_type=((1, 0.0), 'not-a-knot'))
IQ = quad(lambda q: (np.exp(-q*q/(4*pf)) @ wts)/(1 + R0*q), 0, Q,
          points=[0.02, 0.1, 0.3], epsabs=1e-12, limit=200)[0]
pred = lambda N, s: first_order(spacing(N), s, F, Q, IQ)
assert abs(pred(400, 'drop') - ser_drop(spacing(400), r2)) < 2e-8

schemes, meshes = ('drop', 'bare', 'avg', 'all'), (12, 24, 48, 96)
E = {(N, s): binding(N, s) for N in meshes for s in schemes}
err = {k: v - Eref for k, v in E.items()}
for s in ('drop', 'all'):
    assert abs(binding(12, s, dense=True) - E[12, s]) < 1e-10
assert abs(E[24, 'avg'] - E[24, 'drop'] - dyadic(w, spacing(24))/TP**2) < 1e-10
dK = binding(24, 'avg', K=1.8) - E[24, 'avg']
assert 0 <= dK < 5e-7
for N, tol in ((48, 5e-6), (96, 1e-6)):          # second order and cutoff remain
    for s in schemes:
        assert abs(err[N, s] - pred(N, s)) < tol
    assert abs(err[N, 'all']) < abs(err[N, 'avg'])
for N in (24, 48, 96):
    assert err[N, 'drop'] < 0 and err[N, 'avg'] < 0 and err[N, 'drop']/err[N, 'avg'] > 5
for N in (24, 48):
    assert err[N, 'bare'] > abs(err[N, 'avg'])

Nd = brentq(lambda N: ser_drop(spacing(N), r2) + TARGET, 500, 20000)
Na = brentq(lambda N: pred(N, 'avg') + TARGET, 60, 600, xtol=0.05)
Nl = brentq(lambda N: pred(N, 'all') + TARGET, 20, 120, xtol=0.05)
chk = binding(int(np.ceil(Nl)), 'all') - Eref
assert abs(chk + TARGET) < 2e-5

print(f"mu = {MU} m_e, r0 = {R0} bohr, a = {ALAT} bohr, K = {KCUT} 1/bohr")
print(f"Z(1/2) = {Zp:.6f}, Z(-1/2) = {Zm:.6f}, Z(-3/2) = {Zm3:.6f}")
print(f"C = {C:.6f}, c1 = {c1:.6f}, 2 sqrt(pi) = {2*np.sqrt(np.pi):.6f}")
print(f"Z(1/2)+C = {Zp + C:.6f}, Z(-1/2)+c1 = {Zm + c1:.6f}")
print(f"limiting gain Z(1/2)/(Z(1/2)+C) = {Zp/(Zp + C):.4f}")
print(f"Gaussian test: <r^2> = {S} bohr^2, h = 0.002 1/bohr")
print(f"  drop: sum {gd:.7e} Ha, series {ser_drop(0.002, S):.7e} Ha")
print(f"  drop remainder {gd - ser_drop(0.002, S):.3e} Ha, h^5 term {h5:.3e} Ha")
print(f"  avg: sum {ga:.7e} Ha, series {ser_avg(0.002, S):.7e} Ha")
print(f"  all: dE/h^2 = {e2:.5f} (h=0.002), {e1:.5f} (h=0.001) Ha bohr^2")
print(f"  extrapolated {2*e1 - e2:.5f}, -<r^2V>/24 = {-r2V_G/24:.5f} Ha bohr^2")
print(f"E_b Gaussian basis = {Eref:.8f} Ha = {Eref*EV:.5f} eV")
print(f"E_b shooting = {Eshoot:.8f} Ha")
print(f"<r^2> = {r2:.2f} bohr^2, <r^2 V> = {r2V:.4f} Ha bohr^2")
h = spacing(24)
print(f"N=24 cell mean of w = {cell0(h)/h**2:.3f} Ha bohr^2")
print(f"N=24 cell mean of 2pi/q = {TP*C/h:.3f} Ha bohr^2")
print(f"N=24 disc mean of w = {TP**2*np.log1p(R0*h/np.sqrt(np.pi))/R0/h**2:.3f} Ha bohr^2")
print(f"N=24 w(h) = {w(h):.3f}, mean in cell (1,0) = {cell_mean(np.arange(2.0), h, 16)[1, 0]:.3f} Ha bohr^2")
print(f"N=24 rigid shift avg = {cell0(h)/TP**2:.6f} Ha, bare = {C*h/TP:.6f} Ha")
print(f"N=24 change of E_b for K 1.2 -> 1.8: {dK:.2e} Ha")
for N in meshes:
    h = spacing(N)
    print(f"N={N}: h = {h:.5f} 1/bohr, L = {N*ALAT:.0f} bohr, r0 h = {R0*h:.3f}")
    print("  E_b (Ha): " + " ".join(f"{s} {E[N, s]:.6f}" for s in schemes))
    print("  error (Ha): " + " ".join(f"{s} {err[N, s]:+.3e}" for s in schemes))
    print("  1st order (Ha): " + " ".join(f"{s} {pred(N, s):+.3e}" for s in schemes))
    print(f"  |drop/avg| = {abs(err[N, 'drop']/err[N, 'avg']):.2f}, -h^2<r^2V>/24 = {-h*h*r2V/24:.3e} Ha")
print("N=48 E_b (eV): " + " ".join(f"{s} {E[48, s]*EV:.4f}" for s in schemes))
print(f"target error {TARGET:.1e} Ha = {TARGET*EV*1e3:.2f} meV")
print(f"N needed: drop {Nd:.0f}, avg {Na:.0f}, all {Nl:.1f}")
print(f"k-point ratios: drop/avg {(Nd/Na)**2:.0f}, avg/all {(Na/Nl)**2:.0f}")
print(f"diagonalized error, all, N={int(np.ceil(Nl))}: {chk:+.3e} Ha")
print("success")
```

Running it gives:

```
mu = 0.25 m_e, r0 = 60.0 bohr, a = 6.0 bohr, K = 1.2 1/bohr
Z(1/2) = -3.900265, Z(-1/2) = -0.228824, Z(-3/2) = 0.029394
C = 3.525494, c1 = 0.382598, 2 sqrt(pi) = 3.544908
Z(1/2)+C = -0.374771, Z(-1/2)+c1 = 0.153774
limiting gain Z(1/2)/(Z(1/2)+C) = 10.4071
Gaussian test: <r^2> = 400.0 bohr^2, h = 0.002 1/bohr
  drop: sum -1.2043135e-03 Ha, series -1.2043154e-03 Ha
  drop remainder 1.872e-09 Ha, h^5 term 1.887e-09 Ha
  avg: sum -1.1864411e-04 Ha, series -1.1865087e-04 Ha
  all: dE/h^2 = -0.35997 (h=0.002), -0.36579 (h=0.001) Ha bohr^2
  extrapolated -0.37161, -<r^2V>/24 = -0.37161 Ha bohr^2
E_b Gaussian basis = 0.02478625 Ha = 0.67447 eV
E_b shooting = 0.02478625 Ha
<r^2> = 326.02 bohr^2, <r^2 V> = 7.4086 Ha bohr^2
N=24 cell mean of w = 311.697 Ha bohr^2
N=24 cell mean of 2pi/q = 507.671 Ha bohr^2
N=24 disc mean of w = 313.482 Ha bohr^2
N=24 w(h) = 39.801, mean in cell (1,0) = 44.274 Ha bohr^2
N=24 rigid shift avg = 0.015032 Ha, bare = 0.024483 Ha
N=24 change of E_b for K 1.2 -> 1.8: 7.52e-08 Ha
N=12: h = 0.08727 1/bohr, L = 72 bohr, r0 h = 5.236
  E_b (Ha): drop 0.002301 bare 0.051267 avg 0.025096 all 0.025729
  error (Ha): drop -2.248e-02 bare +2.648e-02 avg +3.100e-04 all +9.428e-04
  1st order (Ha): drop -2.381e-02 bare +2.515e-02 avg -1.017e-03 all -1.569e-04
  |drop/avg| = 72.53, -h^2<r^2V>/24 = -2.351e-03 Ha
N=24: h = 0.04363 1/bohr, L = 144 bohr, r0 h = 2.618
  E_b (Ha): drop 0.008406 bare 0.032889 avg 0.023438 all 0.024539
  error (Ha): drop -1.638e-02 bare +8.103e-03 avg -1.348e-03 all -2.474e-04
  1st order (Ha): drop -1.639e-02 bare +8.094e-03 avg -1.357e-03 all -2.516e-04
  |drop/avg| = 12.15, -h^2<r^2V>/24 = -5.877e-04 Ha
N=48: h = 0.02182 1/bohr, L = 288 bohr, r0 h = 1.309
  E_b (Ha): drop 0.014636 bare 0.026877 avg 0.023798 all 0.024686
  error (Ha): drop -1.015e-02 bare +2.091e-03 avg -9.878e-04 all -1.001e-04
  1st order (Ha): drop -1.015e-02 bare +2.091e-03 avg -9.878e-04 all -1.003e-04
  |drop/avg| = 10.28, -h^2<r^2V>/24 = -1.469e-04 Ha
N=96: h = 0.01091 1/bohr, L = 576 bohr, r0 h = 0.654
  E_b (Ha): drop 0.018992 bare 0.025113 avg 0.024199 all 0.024756
  error (Ha): drop -5.794e-03 bare +3.268e-04 avg -5.871e-04 all -3.073e-05
  1st order (Ha): drop -5.794e-03 bare +3.269e-04 avg -5.870e-04 all -3.067e-05
  |drop/avg| = 9.87, -h^2<r^2V>/24 = -3.673e-05 Ha
N=48 E_b (eV): drop 0.3983 bare 0.7314 avg 0.6476 all 0.6717
target error 2.0e-04 Ha = 5.44 meV
N needed: drop 3234, avg 308, all 29.6
k-point ratios: drop/avg 110, avg/all 108
diagonalized error, all, N=30: -1.958e-04 Ha
success
```
